# Prefactor bias in the slope of a 1/E dielectric lifetime plot: test program

```python
# Result under test: for lifetime t = K / (E^2 exp(-B/E)) the local slope
# d ln t / d(1/E) equals B + 2E, so reading the slope as B errs by 2E.
# E: field, B: tunnelling constant (both MV/cm); K: constant, set to 1
# because only slopes and lifetime ratios are used.
# Barrier data are rough typical values for a dense SiO2 film.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, trapezoid

B = 240.0
E_STRESS = 10.0
E_USE = 5.0
BARRIER_EV = 3.1
THICKNESS_NM = 10.0
OPTICAL_PERMITTIVITY = 2.1
TEMPERATURE_K = 398.0
H_CHARGE = 80.0      # charge to breakdown varies as exp(H_CHARGE/E)
MV_PER_CM = 1.0e8    # V/m


def log_life(field, b=B, power=2):
    return -np.log(field**power * np.exp(-b / field))


def slope(log_function, field):
    """Central difference of a log lifetime against inverse field."""
    x = 1.0 / field
    h = 1.0e-4 * x
    upper = log_function(1.0 / (x + h))
    lower = log_function(1.0 / (x - h))
    return (upper - lower) / (2.0 * h)


# Symbolic and numerical derivatives of the defining lifetime
x_s, b_s = sp.symbols("x b", positive=True)
life_s = 1 / ((1 / x_s)**2 * sp.exp(-b_s * x_s))
slope_s = sp.diff(life_s, x_s) / life_s
assert sp.simplify(slope_s - b_s - 2 / x_s) == 0
for b_test in (60.0, 150.0, 240.0):
    for e_test in (3.0, 7.0, 12.0):
        for n_test in (0, 1, 2):
            found = slope(lambda e: log_life(e, b_test, n_test), e_test)
            assert abs(found - b_test - n_test * e_test) < 1e-5
S = slope(log_life, E_STRESS)
bias = S - B
assert abs(bias - 2 * E_STRESS) < 1e-5

# Secant slope over a finite stress window
e1, e2 = 9.0, 11.0
inverse_gap = 1 / e1 - 1 / e2
secant = (log_life(e1) - log_life(e2)) / inverse_gap
assert abs(secant - B - 2 * np.log(e2 / e1) / inverse_gap) < 1e-8
window = np.linspace(e1, e2, 5)
fit_slope = np.polyfit(1 / window, log_life(window), 1)[0]
assert B + 2 * e1 < fit_slope < B + 2 * e2

# Extrapolation from stress to use field
r = E_STRESS / E_USE
dx = 1 / E_USE - 1 / E_STRESS
true_log_ratio = log_life(E_USE) - log_life(E_STRESS)
tangent_error = np.exp(S * dx - true_log_ratio)
wrong_b_log = log_life(E_USE, S) - log_life(E_STRESS, S)
wrong_b_error = np.exp(wrong_b_log - true_log_ratio)
no_prefactor_error = np.exp(B * dx - true_log_ratio)
assert abs(tangent_error / np.exp(2 * (r - 1 - np.log(r))) - 1) < 1e-5
assert abs(wrong_b_error / np.exp(2 * (r - 1)) - 1) < 1e-5
assert abs(no_prefactor_error * r**2 - 1) < 1e-10
for e_test in (2.0, 5.0, 8.0, 12.0, 15.0):
    tangent = log_life(E_STRESS) + S * (1 / e_test - 1 / E_STRESS)
    assert tangent > log_life(e_test)

# Tunnelling mass implied by B and the barrier height
phi_joule = BARRIER_EV * const.e
root_2m = 3 * const.hbar * const.e * B * MV_PER_CM / (4 * phi_joule**1.5)
mass_ratio = root_2m**2 / (2 * const.m_e)

# Tunnel current as supply times transmission; u = normal energy / barrier
u = np.linspace(-1.5, 1.5, 30001)


def current(field, temperature):
    theta = const.k * temperature / phi_joule
    if temperature == 0:
        supply = np.maximum(-u, 0.0)
    else:
        supply = theta * np.logaddexp(0.0, -u / theta)
    action = B / field * np.clip(1 - u, 0.0, None)**1.5
    return trapezoid(supply * np.exp(-action), u)


def log_life_current(field, temperature):
    return -np.log(current(field, temperature))


# Linearised cold current must be approached as B/E grows
gaps = []
for e_test in (10.0, 5.0, 2.5):
    beta = B / e_test
    leading = np.exp(-beta) / (1.5 * beta)**2
    gaps.append(abs(current(e_test, 0) / leading - 1))
assert gaps[0] < 0.06 and gaps[0] > gaps[1] > gaps[2]

cold_slope = slope(lambda e: log_life_current(e, 0), E_STRESS)
hot_slope = slope(lambda e: log_life_current(e, TEMPERATURE_K), E_STRESS)
assert abs(cold_slope - S) < 1.0
cold_logs = np.array([log_life_current(e, 0) for e in window])
cold_raw = np.polyfit(1 / window, cold_logs, 1)[0]
cold_cured = np.polyfit(1 / window, cold_logs + 2 * np.log(window), 1)[0]
assert abs(cold_cured - B) < 1.0 and cold_raw - B > 15.0

# Thermal gain against the known result for a linearised exponent
theta_stress = const.k * TEMPERATURE_K / phi_joule
y = np.pi * 1.5 * B / E_STRESS * theta_stress
gain_stress = current(E_STRESS, TEMPERATURE_K) / current(E_STRESS, 0)
gain_use = current(E_USE, TEMPERATURE_K) / current(E_USE, 0)
assert abs(gain_stress / (y / np.sin(y)) - 1) < 0.03


# Image force: barrier 1 - z - f/(4z) in units of height and length
def image_strength(field):
    lowering_sq = const.e**3 * field * MV_PER_CM / (
        4 * np.pi * const.epsilon_0 * OPTICAL_PERMITTIVITY)
    return lowering_sq / phi_joule**2


def action_factor(f):
    half = np.sqrt(1 - f) / 2

    def integrand(angle):
        z = 0.5 + half * np.sin(angle)
        return half**2 * np.cos(angle)**2 / np.sqrt(z)
    return 1.5 * quad(integrand, -np.pi / 2, np.pi / 2, epsabs=1e-12)[0]


f0 = image_strength(E_STRESS)
assert abs(action_factor(1e-6) - 1) < 1e-4
assert abs(action_factor(f0) - (1 - f0 + f0 * np.log(f0) / 6)) < 0.004
image_slope = slope(
    lambda e: B / e * action_factor(image_strength(e)), E_STRESS)
image_shift = image_slope - B
lowering_ev = np.sqrt(f0) * BARRIER_EV

# Field read 1 percent too high
read_slope = slope(lambda e: log_life(e / 1.01), 1.01 * E_STRESS)
read_shift = read_slope - S

# Triangular barrier at the use field (1 MV/cm = 0.1 V/nm)
length_use = BARRIER_EV / (0.1 * E_USE)
assert length_use < THICKNESS_NM

# Other field models with the same lifetime and slope at stress
gamma_linear = S / E_STRESS**2
gamma_root = 2 * S / E_STRESS**1.5
assert abs(slope(lambda e: -gamma_linear * e, E_STRESS) - S) < 1e-4
assert abs(slope(lambda e: -gamma_root * np.sqrt(e), E_STRESS) - S) < 1e-4
linear_log = gamma_linear * (E_STRESS - E_USE)
root_log = gamma_root * (np.sqrt(E_STRESS) - np.sqrt(E_USE))
assert linear_log < root_log < true_log_ratio

print(f"B: {B:.0f} MV/cm")
print(f"Stress field: {E_STRESS:.0f} MV/cm; use field: {E_USE:.0f} MV/cm")
print(f"Barrier height (rough): {BARRIER_EV:.1f} eV")
print(f"Film thickness (rough): {THICKNESS_NM:.0f} nm")
print(f"Optical permittivity (rough): {OPTICAL_PERMITTIVITY:.1f}")
print(f"Stress temperature: {TEMPERATURE_K:.0f} K")
print(f"Tunnelling mass implied by B: {mass_ratio:.3f} electron masses")
print(f"Local slope, natural log: {S:.2f} MV/cm = {S / 10:.2f} V/nm")
print(f"Local slope, base-ten log: {S / np.log(10):.1f} MV/cm")
print(f"Bias of slope read as B: {bias:.2f} MV/cm")
print(f"Bias relative to B: {100 * bias / B:.2f} %")
print(f"Secant slope, {e1:.0f} to {e2:.0f} MV/cm: {secant:.2f} MV/cm")
print(f"Fitted slope, 5 fields in that window: {fit_slope:.2f} MV/cm")
print(f"ln of true use/stress lifetime ratio: {true_log_ratio:.3f}")
print(f"True use/stress lifetime ratio: {np.exp(true_log_ratio):.2e}")
print("Predicted/true lifetime at use field:")
print(f"  tangent continued as straight line: {tangent_error:.3f}")
print(f"  slope put in place of B in full law: {wrong_b_error:.3f}")
print(f"  true B, prefactor dropped: {no_prefactor_error:.3f}")
print("Supply integral, cold, fitted over the same window:")
print(f"  slope of ln t: {cold_raw:.2f} MV/cm")
print(f"  slope of ln(t E^2): {cold_cured:.2f} MV/cm")
print("Neglected effects, slope shift at stress field:")
print(f"  unlinearised exponent, cold: {cold_slope - S:.2f} MV/cm")
print(f"  temperature, hot minus cold: {hot_slope - cold_slope:.2f} MV/cm")
print(f"  image force, exponent only: {image_shift:.2f} MV/cm")
print(f"  field read 1 % too high: {read_shift:.2f} MV/cm")
print(f"  charge to breakdown, H (rough): {H_CHARGE:.0f} MV/cm")
print(f"Image-force barrier lowering at stress: {lowering_ev:.2f} eV")
print(f"Thermal current gain at stress field: {gain_stress:.2f}")
print(f"Thermal current gain at use field: {gain_use:.2f}")
print(f"Thermal factor on use/stress ratio: {gain_stress / gain_use:.2f}")
print(f"Factor on use/stress ratio from H: {np.exp(H_CHARGE * dx):.0f}")
print(f"Triangular barrier length at use field: {length_use:.1f} nm")
print("Other models matched at stress, use/stress lifetime ratio:")
print(f"  ln t linear in E: {np.exp(linear_log):.2e}")
print(f"  ln t linear in sqrt(E): {np.exp(root_log):.2e}")
print("Lifetime at use, present law over other model:")
print(f"  linear in E: {np.exp(true_log_ratio - linear_log):.2e}")
print(f"  linear in sqrt(E): {np.exp(true_log_ratio - root_log):.2e}")
print("verified")
```

It prints:

```
B: 240 MV/cm
Stress field: 10 MV/cm; use field: 5 MV/cm
Barrier height (rough): 3.1 eV
Film thickness (rough): 10 nm
Optical permittivity (rough): 2.1
Stress temperature: 398 K
Tunnelling mass implied by B: 0.414 electron masses
Local slope, natural log: 260.00 MV/cm = 26.00 V/nm
Local slope, base-ten log: 112.9 MV/cm
Bias of slope read as B: 20.00 MV/cm
Bias relative to B: 8.33 %
Secant slope, 9 to 11 MV/cm: 259.87 MV/cm
Fitted slope, 5 fields in that window: 259.85 MV/cm
ln of true use/stress lifetime ratio: 25.386
True use/stress lifetime ratio: 1.06e+11
Predicted/true lifetime at use field:
  tangent continued as straight line: 1.847
  slope put in place of B in full law: 7.389
  true B, prefactor dropped: 0.250
Supply integral, cold, fitted over the same window:
  slope of ln t: 259.49 MV/cm
  slope of ln(t E^2): 239.64 MV/cm
Neglected effects, slope shift at stress field:
  unlinearised exponent, cold: -0.37 MV/cm
  temperature, hot minus cold: -5.89 MV/cm
  image force, exponent only: -3.14 MV/cm
  field read 1 % too high: 2.60 MV/cm
  charge to breakdown, H (rough): 80 MV/cm
Image-force barrier lowering at stress: 0.83 eV
Thermal current gain at stress field: 1.33
Thermal current gain at use field: 3.99
Thermal factor on use/stress ratio: 0.33
Factor on use/stress ratio from H: 2981
Triangular barrier length at use field: 6.2 nm
Other models matched at stress, use/stress lifetime ratio:
  ln t linear in E: 4.42e+05
  ln t linear in sqrt(E): 4.12e+06
Lifetime at use, present law over other model:
  linear in E: 2.39e+05
  linear in sqrt(E): 2.57e+04
verified
```
